# The Creep Exponent of a Domain Wall in a Thin Film: a numerical check

```python
"""
Creep of a domain wall (an elastic line) in a thin film with random defects.
Result under test: barrier = (4/5) 5^(-1/4) U_c (B_c/B)^(1/4), where
  L_c = (sigma^2 xi^4 / W)^(1/3)        Larkin length
  U_c = sigma xi^2 / L_c                energy scale at the Larkin length
  B_c = sigma xi / (2 M_s t L_c^2)      field scale
sigma: wall energy per length, xi: range of a defect, t: film thickness,
M_s: magnetization, W: pinning-energy variance per length of straight wall.
The wall displacement on scale L > L_c is u = xi (L/L_c)^zeta, zeta = 2/3.
The barrier is assumed to scale as the elastic energy sigma u^2 / L.
"""
import numpy as np
from scipy.constants import e as charge, k as k_boltzmann
from scipy.optimize import brentq, minimize_scalar

rng = np.random.default_rng(12345)
meV = 1e-3 * charge
nm = 1e-9


def log_slope(x, y):
    return np.polyfit(np.log(x), np.log(y), 1)[0]


# Model film, SI units
wall_energy = 10e-3
thickness = 0.5 * nm
magnetization = 1.0e6
xi = 10 * nm
defect_density = 0.1 / nm**2
defect_energy = 10 * meV
temperature = 100.0
kT = k_boltzmann * temperature

sigma = wall_energy * thickness
W = np.sqrt(np.pi / 2) * defect_density * xi * defect_energy**2
L_c = (sigma**2 * xi**4 / W) ** (1 / 3)
U_c = sigma * xi**2 / L_c
B_c = sigma * xi / (2 * magnetization * thickness * L_c**2)
assert thickness < L_c

# Pinning energy and force of a straight wall, from sampled defects
energy_ratios, force_ratios = [], []
n_walls = 4000
for length in (L_c, 4 * L_c):
    mean_count = defect_density * length * 10 * xi
    counts = rng.poisson(mean_count, n_walls)
    owner = np.repeat(np.arange(n_walls), counts)
    distance = rng.uniform(-5 * xi, 5 * xi, owner.size)
    strength = defect_energy * rng.choice([-1.0, 1.0], owner.size)
    energy = strength * np.exp(-(distance / xi) ** 2)
    force = energy * 2 * distance / xi**2
    wall_e = np.bincount(owner, weights=energy, minlength=n_walls)
    wall_f = np.bincount(owner, weights=force, minlength=n_walls)
    energy_ratios.append(wall_e.std() / np.sqrt(W * length))
    force_ratios.append(wall_f.std() / np.sqrt(W * length / xi**2))
# sampling error of each ratio is about one percent
assert np.allclose(energy_ratios, 1, atol=0.05)
assert np.allclose(force_ratios, 1, atol=0.05)


# Linear response of a wall segment with fixed ends to the random force
def midpoint_rms(length_ratio, intervals=200):
    """rms midpoint displacement in units of xi, by finite differences"""
    step = length_ratio * L_c / intervals
    size = intervals - 1
    stiffness = 2 * np.eye(size) - np.eye(size, k=1) - np.eye(size, k=-1)
    unit = np.zeros(size)
    unit[size // 2] = 1.0
    response = np.linalg.solve(stiffness, unit) * step**2 / sigma
    variance = np.sum(response**2) * W / (xi**2 * step)
    return np.sqrt(variance) / xi


larkin_crossing = brentq(lambda r: midpoint_rms(r) - 1, 0.5, 20)
assert abs(larkin_crossing / 48 ** (1 / 3) - 1) < 1e-3

# Ground states of a lattice line with one fixed end: exact recursion.
# Each site has an independent well of exponentially distributed depth.
n_samples, max_length = 3000, 512
record_lengths = np.array([64, 128, 256, 512])
end_rms, energy_std = [], []
best = np.zeros((n_samples, 1))
for step_count in range(1, max_length + 1):
    new = np.empty((n_samples, step_count + 1))
    new[:, 0] = best[:, 0]
    new[:, -1] = best[:, -1]
    np.minimum(best[:, 1:], best[:, :-1], out=new[:, 1:-1])
    new -= rng.standard_exponential(new.shape)
    best = new
    if step_count in record_lengths:
        end = 2 * best.argmin(axis=1) - step_count
        end_rms.append(np.sqrt(np.mean(end.astype(float) ** 2)))
        energy_std.append(best.min(axis=1).std())
zeta_lattice = log_slope(record_lengths, end_rms)
theta_lattice = log_slope(record_lengths, energy_std)
# tolerances cover sampling error and finite-length corrections
assert abs(zeta_lattice - 2 / 3) < 0.04
assert abs(theta_lattice - 1 / 3) < 0.05

# Energy differences between nearby end positions: Brownian growth
middle = max_length // 2
starts = np.arange(middle - 16, middle + 17)
separations = np.array([1, 2, 4, 8])
difference_rms = []
for separation in separations:
    difference = best[:, starts + separation] - best[:, starts]
    difference_rms.append(np.sqrt(difference.var(axis=0).mean()))
brownian_exponent = log_slope(separations, difference_rms)
assert abs(brownian_exponent - 0.5) < 0.06

# Mean cost of displacing the end: nearly quadratic while the slope is small
profile = best.mean(axis=0)


def displacement_cost(k):
    return 0.5 * (profile[middle + k] + profile[middle - k]) - profile[middle]


tilt_ratio = displacement_cost(96) / displacement_cost(48)
assert abs(tilt_ratio - 4) < 0.7


# Barrier: numerical maximum over segment length of the dimensional energies
def numerical_barrier(field, zeta=2 / 3, elastic_factor=1.0, area_factor=1.0):
    def segment_energy(log_ratio):
        length = L_c * np.exp(log_ratio)
        u = xi * (length / L_c) ** zeta
        elastic = elastic_factor * sigma * u**2 / length
        area = area_factor * u * length
        zeeman = 2 * magnetization * field * thickness * area
        return (elastic - zeeman) / meV

    found = minimize_scalar(lambda x: -segment_energy(x), bounds=(0, 15),
                            method="bounded", options={"xatol": 1e-9})
    return -found.fun * meV, L_c * np.exp(found.x)


prefactor = 0.8 * 5 ** (-0.25)
test_fields = B_c * np.logspace(-6, -2, 9)
creep_exponents = {}
for zeta in (2 / 3, 3 / 5):
    barriers = [numerical_barrier(B, zeta)[0] for B in test_fields]
    creep_exponents[zeta] = -log_slope(test_fields, barriers)
    assert abs(creep_exponents[zeta] - (2 * zeta - 1) / (2 - zeta)) < 1e-5
assert abs(creep_exponents[2 / 3] - 0.25) < 1e-5

# Arbitrary factors a (elastic) and c (area): a test of the exponent only.
# A bulge with fixed ends has a >= 6 c^2. A parabolic one has a=8/3, c=2/3,
# which raises the barrier by a factor of about 3.77.
shaped = [numerical_barrier(B, 2 / 3, 0.5, 2 / 3)[0] for B in test_fields]
plain = [numerical_barrier(B)[0] for B in test_fields]
shape_exponent = -log_slope(test_fields, shaped)
shape_change = shaped[0] / plain[0]
assert abs(shape_exponent - 0.25) < 1e-5
assert abs(shape_change - 0.5**1.25 * (2 / 3) ** (-0.25)) < 1e-5

mu_lattice = (2 * zeta_lattice - 1) / (2 - zeta_lattice)

print("MODEL FILM")
print(f"wall energy per area: {wall_energy * 1e3:.1f} mJ/m^2")
print(f"thickness: {thickness / nm:.2f} nm")
print(f"magnetization: {magnetization / 1e6:.2f} MA/m")
print(f"defect range xi: {xi / nm:.1f} nm")
print(f"defect density: {defect_density * nm**2:.2f} nm^-2")
print(f"defect energy: {defect_energy / meV:.1f} meV")
print(f"temperature: {temperature:.0f} K, kT: {kT / meV:.3f} meV")
print(f"line energy sigma: {sigma * nm / meV:.2f} meV/nm")
print(f"pinning variance W: {W * nm / meV**2:.1f} meV^2/nm")
print(f"Larkin length L_c: {L_c / nm:.2f} nm")
print(f"energy scale U_c: {U_c / meV:.2f} meV")
print(f"field scale B_c: {B_c * 1e3:.2f} mT")
print(f"defects in area xi*L_c: {defect_density * xi * L_c:.1f}")
print("CHECKS (pure numbers)")
print("sampled/formula pinning energy, L_c and 4 L_c:",
      " ".join(f"{r:.3f}" for r in energy_ratios))
print("sampled/formula pinning force, L_c and 4 L_c:",
      " ".join(f"{r:.3f}" for r in force_ratios))
print(f"length/L_c where midpoint rms = xi: {larkin_crossing:.3f}")
print(f"lattice samples: {n_samples}, longest line: {max_length} steps")
for length, rms, spread in zip(record_lengths, end_rms, energy_std):
    print(f"steps {length}: end rms {rms:.2f} sites, energy std {spread:.3f}")
print(f"lattice roughness exponent: {zeta_lattice:.3f}")
print(f"lattice energy exponent: {theta_lattice:.3f}")
print(f"energy-difference exponent: {brownian_exponent:.3f}")
print(f"cost ratio for doubled displacement: {tilt_ratio:.2f}")
print(f"creep exponent from lattice roughness: {mu_lattice:.3f}")
print(f"numerical creep exponent, zeta=2/3: {creep_exponents[2 / 3]:.5f}")
print(f"numerical creep exponent, zeta=3/5: {creep_exponents[3 / 5]:.5f}")
print(f"exponent with arbitrary a=1/2, c=2/3: {shape_exponent:.5f}")
print(f"barrier factor with arbitrary a=1/2, c=2/3 (not a bulge shape): {shape_change:.3f}")
print(f"barrier prefactor C: {prefactor:.4f}")
print(f"U_b = C U_c: {prefactor * U_c / meV:.2f} meV")
print("CREEP IN THE MODEL FILM")
barrier_at = {}
for field_mT in (0.01, 0.03, 0.1, 0.3, 1.0):
    field = field_mT * 1e-3
    barrier = prefactor * U_c * (B_c / field) ** 0.25
    length = L_c * (5 * field / B_c) ** (-0.75)
    numeric, numeric_length = numerical_barrier(field)
    assert abs(barrier / numeric - 1) < 1e-8
    assert abs(length / numeric_length - 1) < 1e-5
    assert length > L_c and barrier > kT
    displacement = xi * (length / L_c) ** (2 / 3)
    barrier_at[field_mT] = barrier
    print(f"B {field_mT:.2f} mT: L* {length / nm:.0f} nm, "
          f"u* {displacement / nm:.1f} nm, "
          f"F* {barrier / meV:.1f} meV, F*/kT {barrier / kT:.2f}")
exponent_gain = (barrier_at[0.1] - barrier_at[1.0]) / kT
print(f"ln[v(1 mT)/v(0.1 mT)]: {exponent_gain:.2f}")
print(f"v(1 mT)/v(0.1 mT): {np.exp(exponent_gain):.3g}")
print(f"same ratio with arbitrary a=1/2, c=2/3 (not a bulge shape): "
      f"{np.exp(shape_change * exponent_gain):.3g}")
print("all good")
```

It prints:

```
MODEL FILM
wall energy per area: 10.0 mJ/m^2
thickness: 0.50 nm
magnetization: 1.00 MA/m
defect range xi: 10.0 nm
defect density: 0.10 nm^-2
defect energy: 10.0 meV
temperature: 100 K, kT: 8.617 meV
line energy sigma: 31.21 meV/nm
pinning variance W: 125.3 meV^2/nm
Larkin length L_c: 42.67 nm
energy scale U_c: 73.13 meV
field scale B_c: 27.46 mT
defects in area xi*L_c: 42.7
CHECKS (pure numbers)
sampled/formula pinning energy, L_c and 4 L_c: 0.986 0.988
sampled/formula pinning force, L_c and 4 L_c: 1.004 1.003
length/L_c where midpoint rms = xi: 3.634
lattice samples: 3000, longest line: 512 steps
steps 64: end rms 15.58 sites, energy std 6.174
steps 128: end rms 24.60 sites, energy std 7.860
steps 256: end rms 39.81 sites, energy std 9.970
steps 512: end rms 63.18 sites, energy std 12.922
lattice roughness exponent: 0.675
lattice energy exponent: 0.354
energy-difference exponent: 0.477
cost ratio for doubled displacement: 4.21
creep exponent from lattice roughness: 0.265
numerical creep exponent, zeta=2/3: 0.25000
numerical creep exponent, zeta=3/5: 0.14286
exponent with arbitrary a=1/2, c=2/3: 0.25000
barrier factor with arbitrary a=1/2, c=2/3 (not a bulge shape): 0.465
barrier prefactor C: 0.5350
U_b = C U_c: 39.12 meV
CREEP IN THE MODEL FILM
B 0.01 mT: L* 4841 nm, u* 234.3 nm, F* 283.2 meV, F*/kT 32.87
B 0.03 mT: L* 2124 nm, u* 135.3 nm, F* 215.2 meV, F*/kT 24.97
B 0.10 mT: L* 861 nm, u* 74.1 nm, F* 159.3 meV, F*/kT 18.48
B 0.30 mT: L* 378 nm, u* 42.8 nm, F* 121.0 meV, F*/kT 14.04
B 1.00 mT: L* 153 nm, u* 23.4 nm, F* 89.6 meV, F*/kT 10.39
ln[v(1 mT)/v(0.1 mT)]: 8.09
v(1 mT)/v(0.1 mT): 3.26e+03
same ratio with arbitrary a=1/2, c=2/3 (not a bulge shape): 43.1
all good
```
